# The smallest metal-centred cone around two atomic spheres: test program

```python
"""
Smallest cone with its apex at a metal nucleus that encloses two spheres.

Result under test:
    apex angle = max(2*b1, 2*b2, d + b1 + b2),   sin(b_i) = r_i / D_i
D_i : distance from metal to centre of sphere i     r_i : sphere radius
b_i : shadow half-angle of sphere i                 d   : angular separation
The cone may be re-entrant (half-angle above 90 degrees).
The independent road samples the sphere surfaces in three dimensions and
searches over all axes for the smallest cone that holds every sample.
Lengths are in nm; angles are in radians inside the program.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq

rng = np.random.default_rng(7)
deg = np.pi / 180.0
# Surface samples are 3 degrees apart. The sampled cone can miss the tangent
# point by half a spacing, which costs up to about 0.1 degree in these cases.
SAMPLING_TOL = 0.2 * deg


def shadow(distance, radius):
    return np.arcsin(radius / distance)


def cone_formula(d, b1, b2):
    """Half-angle of the cone and angle of its axis from direction 1."""
    half = max(b1, b2, 0.5 * (d + b1 + b2))
    if b1 >= d + b2:
        offset = 0.0
    elif b2 >= d + b1:
        offset = d
    else:
        offset = 0.5 * (d + b2 - b1)
    return half, offset


def in_plane(angle):
    return np.array([np.cos(angle), np.sin(angle), 0.0])


def surface_directions(angle, distance, radius):
    """Unit vectors from the metal to points on the surface of a sphere."""
    m = in_plane(angle)
    u = np.array([-np.sin(angle), np.cos(angle), 0.0])
    w = np.array([0.0, 0.0, 1.0])
    polar = np.linspace(0.0, np.pi, 61)
    azimuth = np.arange(120) * 2.0 * np.pi / 120 + 0.011
    t, p = [a.ravel() for a in np.meshgrid(polar, azimuth)]
    points = (np.outer(distance + radius * np.cos(t), m)
              + radius * np.outer(np.sin(t) * np.cos(p), u)
              + radius * np.outer(np.sin(t) * np.sin(p), w))
    return points / np.linalg.norm(points, axis=1)[:, None]


def reach(axis, directions):
    """Largest angle between the axis and any sampled direction."""
    return np.arccos(np.clip((directions @ axis).min(), -1.0, 1.0))


def searched_cone(directions):
    """Smallest enclosing half-angle by random search over all axes."""
    best_axis, best_cos, width = None, -2.0, None
    for step in range(26):
        if step == 0:
            trial = rng.normal(size=(500, 3))
            width = 0.5
        else:
            trial = best_axis + width * rng.normal(size=(250, 3))
            width *= 0.75
        trial /= np.linalg.norm(trial, axis=1)[:, None]
        lowest = (trial @ directions.T).min(axis=1)
        k = int(np.argmax(lowest))
        if lowest[k] > best_cos:
            best_cos, best_axis = lowest[k], trial[k]
    return np.arccos(np.clip(best_cos, -1.0, 1.0))


def check_pair(d, D1, r1, D2, r2):
    """Compare formula and search; return the searched half-angle."""
    b1, b2 = shadow(D1, r1), shadow(D2, r2)
    half, offset = cone_formula(d, b1, b2)
    s1 = surface_directions(0.0, D1, r1)
    s2 = surface_directions(d, D2, r2)
    # shadow half-angles from the sampled surfaces
    assert abs(reach(in_plane(0.0), s1) - b1) < SAMPLING_TOL
    assert abs(reach(in_plane(d), s2) - b2) < SAMPLING_TOL
    # the stated axis encloses both spheres, with the stated contacts
    reach1, reach2 = reach(in_plane(offset), s1), reach(in_plane(offset), s2)
    assert max(reach1, reach2) < half + 1e-6
    if d > abs(b1 - b2):
        assert abs(reach1 - half) < SAMPLING_TOL
        assert abs(reach2 - half) < SAMPLING_TOL
    # no other axis does better
    found = searched_cone(np.vstack([s1, s2]))
    assert abs(found - half) < SAMPLING_TOL, (d / deg, found / deg, half / deg)
    return found


# ---- general tests: separation and shadow half-angles in degrees ----------
cases = [(15, 60, 30), (30, 60, 30), (20, 25, 64), (180, 40, 55),
         (150, 60, 65), (100, 20, 20), (35, 45, 45), (170, 10, 65)]
worst = 0.0
for sep, a1, a2 in cases:
    D1, D2 = rng.uniform(0.18, 0.40, size=2)
    found = check_pair(sep * deg, D1, D1 * np.sin(a1 * deg),
                       D2, D2 * np.sin(a2 * deg))
    expected = cone_formula(sep * deg, a1 * deg, a2 * deg)[0]
    worst = max(worst, 2 * abs(found - expected))

# a shadow that covers the direction opposite to the axis has reach 180 degrees
wrapped = surface_directions(170 * deg, 0.25, 0.25 * np.sin(40 * deg))
assert reach(in_plane(0.0), wrapped) > 177 * deg

# ---- round angles with an off-centre axis ---------------------------------
gd, g1, g2 = 60 * deg, 50 * deg, 30 * deg
g_half, g_off = cone_formula(gd, g1, g2)
g_found = check_pair(gd, 0.25, 0.25 * np.sin(g1), 0.30, 0.30 * np.sin(g2))
m1 = rng.normal(size=3)
m1 /= np.linalg.norm(m1)
side = np.cross(m1, rng.normal(size=3))
side /= np.linalg.norm(side)
m2 = np.cos(gd) * m1 + np.sin(gd) * side
n = (np.sin(gd - g_off) * m1 + np.sin(g_off) * m2) / np.sin(gd)
assert abs(np.linalg.norm(n) - 1) < 1e-12
assert abs(np.arccos(n @ m1) + g1 - g_half) < 1e-10
assert abs(np.arccos(n @ m2) + g2 - g_half) < 1e-10

# ---- bent SnBr2, rough typical values -------------------------------------
bond, r_br, angle = 0.25, 0.185, 100 * deg
b_br = shadow(bond, r_br)
sn_half, sn_off = cone_formula(angle, b_br, b_br)
sn_found = check_pair(angle, bond, r_br, bond, r_br)
both = np.vstack([surface_directions(0.0, bond, r_br),
                  surface_directions(angle, bond, r_br)])
shift = 10 * deg
moved_in = reach(in_plane(sn_off + shift), both)
tilted = np.cos(shift) * in_plane(sn_off) + np.sin(shift) * np.array([0, 0, 1.0])
moved_out = reach(tilted, both)
assert moved_in > sn_half + SAMPLING_TOL
assert moved_out > sn_half + SAMPLING_TOL


def sn_apex(length, radius):
    b = shadow(length, radius)
    return 2 * cone_formula(angle, b, b)[0]


dr, dbond = 0.02, 0.005
temperature, stiffness = 400.0, 3.0      # K, eV per square radian (assumed;
# Hartree-Fock and MP2 give about 5, which lowers the spread to about 5 degrees)
kT = constants.k * temperature / constants.e
spread = np.sqrt(kT / stiffness)


def weight(x):
    return np.exp(-0.5 * stiffness * x * x / kT)


variance = quad(lambda x: x * x * weight(x), -1, 1)[0] / quad(weight, -1, 1)[0]
assert abs(np.sqrt(variance) - spread) < 1e-6

# ---- metal carbonyl, rough typical values ---------------------------------
mc, co, r_c, r_o = 0.20, 0.115, 0.17, 0.15
b_c, b_o = shadow(mc, r_c), shadow(mc + co, r_o)
co_half = cone_formula(0.0, b_c, b_o)[0]
co_found = check_pair(0.0, mc, r_c, mc + co, r_o)
co_sum = b_c + b_o
assert co_sum < 2 * co_found - 10 * deg   # the unconditional sum is too small


def oxygen(bend):
    """Angular separation from carbon and distance from the metal."""
    x, y = mc + co * np.cos(bend), co * np.sin(bend)
    return np.arctan2(y, x), np.hypot(x, y)


def protrusion(bend):
    sep, dist = oxygen(bend)
    return sep + shadow(dist, r_o) - b_c


bend_c = brentq(protrusion, 0.0, 90 * deg)
for change, emerges in ((-2 * deg, False), (2 * deg, True)):
    sep, dist = oxygen(bend_c + change)
    seen = reach(in_plane(0.0), surface_directions(sep, dist, r_o))
    assert (seen > b_c) == emerges
sep_c, dist_c = oxygen(bend_c)


def show(label, value, unit, digits=2):
    print(f"{label}: {value:.{digits}f} {unit}")


print("GENERAL TESTS")
print(f"number of sphere pairs searched: {len(cases)}")
show("largest apex difference, search vs formula", worst / deg, "deg", 3)
print("ROUND ANGLES")
show("separation", gd / deg, "deg", 1)
show("shadow half-angle 1", g1 / deg, "deg", 1)
show("shadow half-angle 2", g2 / deg, "deg", 1)
show("axis from direction 1", g_off / deg, "deg", 1)
show("axis from direction 2", (gd - g_off) / deg, "deg", 1)
show("apex angle, formula", 2 * g_half / deg, "deg", 1)
show("apex angle, search", 2 * g_found / deg, "deg")
print("BENT SnBr2 (rough inputs)")
show("Sn-Br distance", bond, "nm", 3)
show("Br sphere radius", r_br, "nm", 3)
show("Br-Sn-Br angle", angle / deg, "deg", 1)
show("Br shadow half-angle", b_br / deg, "deg")
show("cone half-angle", sn_half / deg, "deg")
show("apex angle, formula", 2 * sn_half / deg, "deg")
show("apex angle, formula", 2 * sn_half, "rad", 3)
show("apex angle, search", 2 * sn_found / deg, "deg")
show("apex angle of the open cone", 360 - 2 * sn_half / deg, "deg")
show("axis displacement tried", shift / deg, "deg", 1)
show("half-angle, axis moved in plane", moved_in / deg, "deg")
show("half-angle, axis moved out of plane", moved_out / deg, "deg")
show("radius change tried", dr, "nm", 3)
show("apex, smaller Br radius", sn_apex(bond, r_br - dr) / deg, "deg")
show("apex, larger Br radius", sn_apex(bond, r_br + dr) / deg, "deg")
show("bond change tried", dbond, "nm", 3)
show("apex, longer bonds", sn_apex(bond + dbond, r_br) / deg, "deg")
show("temperature", temperature, "K", 0)
show("bending stiffness (assumed, soft)", stiffness, "eV/rad^2", 1)
show("thermal energy kT", kT, "eV", 4)
show("thermal rms spread of angle and apex, fixed bonds", spread / deg, "deg", 1)
print("LINEAR METAL CARBONYL (rough inputs)")
show("M-C distance", mc, "nm", 3)
show("C-O distance", co, "nm", 3)
show("C sphere radius", r_c, "nm", 3)
show("O sphere radius", r_o, "nm", 3)
show("C shadow half-angle", b_c / deg, "deg")
show("O shadow half-angle", b_o / deg, "deg")
show("apex angle, formula", 2 * co_half / deg, "deg")
show("apex angle, search", 2 * co_found / deg, "deg")
show("unconditional sum (wrong here)", co_sum / deg, "deg")
show("apex, C radius smaller by 0.02 nm", 2 * shadow(mc, r_c - dr) / deg, "deg")
show("apex, C radius larger by 0.02 nm", 2 * shadow(mc, r_c + dr) / deg, "deg")
show("bend from linear at which O emerges", bend_c / deg, "deg", 1)
show("C-M-O separation at that bend", sep_c / deg, "deg", 1)
show("O shadow half-angle at that bend", shadow(dist_c, r_o) / deg, "deg", 1)
print("done: every assertion held")
```

Printed output:

```
GENERAL TESTS
number of sphere pairs searched: 8
largest apex difference, search vs formula: 0.042 deg
ROUND ANGLES
separation: 60.0 deg
shadow half-angle 1: 50.0 deg
shadow half-angle 2: 30.0 deg
axis from direction 1: 20.0 deg
axis from direction 2: 40.0 deg
apex angle, formula: 140.0 deg
apex angle, search: 139.99 deg
BENT SnBr2 (rough inputs)
Sn-Br distance: 0.250 nm
Br sphere radius: 0.185 nm
Br-Sn-Br angle: 100.0 deg
Br shadow half-angle: 47.73 deg
cone half-angle: 97.73 deg
apex angle, formula: 195.46 deg
apex angle, formula: 3.411 rad
apex angle, search: 195.46 deg
apex angle of the open cone: 164.54 deg
axis displacement tried: 10.0 deg
half-angle, axis moved in plane: 107.73 deg
half-angle, axis moved out of plane: 98.46 deg
radius change tried: 0.020 nm
apex, smaller Br radius: 182.60 deg
apex, larger Br radius: 210.17 deg
bond change tried: 0.005 nm
apex, longer bonds: 193.02 deg
temperature: 400 K
bending stiffness (assumed, soft): 3.0 eV/rad^2
thermal energy kT: 0.0345 eV
thermal rms spread of angle and apex, fixed bonds: 6.1 deg
LINEAR METAL CARBONYL (rough inputs)
M-C distance: 0.200 nm
C-O distance: 0.115 nm
C sphere radius: 0.170 nm
O sphere radius: 0.150 nm
C shadow half-angle: 58.21 deg
O shadow half-angle: 28.44 deg
apex angle, formula: 116.42 deg
apex angle, search: 116.39 deg
unconditional sum (wrong here): 86.65 deg
apex, C radius smaller by 0.02 nm: 97.18 deg
apex, C radius larger by 0.02 nm: 143.61 deg
bend from linear at which O emerges: 68.2 deg
C-M-O separation at that bend: 23.8 deg
O shadow half-angle at that bend: 34.5 deg
done: every assertion held
```
